\section*{Quarter-point sampling and defect-band dispersion in a simple cubic supercell}

\section{Symmetry of the nearest-neighbour dispersion}

A point defect treated in a periodic supercell is repeated on a lattice, and its level becomes a band. Let the supercell be simple cubic with edge $L$ and hold one defect. Its reciprocal vectors are $\mathbf b_i=(2\pi/L)\,\mathbf e_i$, and the sampling point of interest is
\begin{equation}
\mathbf k_Q=\tfrac14(\mathbf b_1+\mathbf b_2+\mathbf b_3)=\frac{\pi}{2L}(1,1,1).
\label{kq}
\end{equation}
Two symmetries fix the nearest-neighbour part $E_1(\mathbf k)$ of the band energy at this point.

First, without a magnetic field or spin-orbit coupling the Hamiltonian is real. Complex conjugation turns a Bloch state at $\mathbf k$ into one at $-\mathbf k$ with the same energy, so $E_1(-\mathbf k)=E_1(\mathbf k)$. Second, let $\mathbf q=(\pi/L)(1,1,1)$. A shift of $\mathbf k$ by $-\mathbf q$ multiplies the phase between nearest neighbours by $e^{\mp i\pi}=-1$, so $E_1(\mathbf k-\mathbf q)=-E_1(\mathbf k)$. Since $\mathbf k_Q-\mathbf q=-\mathbf k_Q$,
\begin{equation}
E_1(\mathbf k_Q)=E_1(-\mathbf k_Q)=E_1(\mathbf k_Q-\mathbf q)=-E_1(\mathbf k_Q)
\;\Rightarrow\; E_1(\mathbf k_Q)=0 .
\label{sym}
\end{equation}
The size of the coupling plays no part. What remains is to find which farther neighbours survive, and how the sampled energy is related to the level of a single defect.

\section{The Fourier series of the band}

Assume that the defect gives one non-degenerate band, separated from the host bands. Its energy is periodic in reciprocal space, so that
\begin{equation}
E(\mathbf k)=\sum_{\mathbf n}T_{\mathbf n}e^{i\mathbf k\cdot\mathbf nL},\qquad
T_{\mathbf n}=\big\langle E(\mathbf k)e^{-i\mathbf k\cdot\mathbf nL}\big\rangle ,
\label{fourier}
\end{equation}
where $\mathbf n$ has integer components and the brackets denote the mean over the Brillouin zone. Because $E$ is real, $T_{-\mathbf n}=T_{\mathbf n}^*$. Because $E(-\mathbf k)=E(\mathbf k)$, also $T_{-\mathbf n}=T_{\mathbf n}$. The coefficients are therefore real, and
\begin{equation}
E(\mathbf k)=\sum_{\mathbf n}T_{\mathbf n}\cos(\mathbf k\cdot\mathbf nL).
\label{cos}
\end{equation}
With cubic symmetry the six nearest neighbours share one coefficient. Keeping these alone gives
\begin{equation}
E=T_0+2T_{100}C,\qquad C=\sum_{i=1}^3\cos(k_iL).
\label{nn}
\end{equation}
At $\Gamma$ one has $C=3$ and the level is displaced by $6T_{100}$. At the zone corner $C=-3$, so the band width is $12|T_{100}|$. At $\mathbf k_Q$ each cosine is $\cos(\pi/2)=0$. The point $\mathbf b_1/4$ removes one cosine and leaves $4T_{100}$. The condition $C=0$ defines a whole surface, which also contains points such as $\mathbf b_1/2+\mathbf b_2/4$. What singles out $\mathbf k_Q$ is that each cosine vanishes separately, which removes farther shells as well.

For a general neighbour, \eqref{cos} contains $\cos[\pi(n_1+n_2+n_3)/2]$ at $\mathbf k_Q$. This vanishes for every odd sum, whatever the symmetry of the defect. The shell $(1,1,0)$ has an even sum and needs a further argument. If the defect and its surroundings have $T_d$ or $O_h$ symmetry, twofold rotations reverse two components of $\mathbf k$, and conjugation reverses all three. Together they connect all eight points $(\pi/2L)(\pm1,\pm1,\pm1)$, which thus have equal energy. We may replace the phase factor by its average over the signs $s_i=\pm1$:
\begin{equation}
\frac18\sum_{s_1,s_2,s_3}\prod_i e^{i\pi s_in_i/2}
=\prod_i\cos\frac{\pi n_i}{2}.
\label{star}
\end{equation}
One odd component makes the product zero. If $n_i=2m_i$, the product is $(-1)^{m_1+m_2+m_3}$. The threefold and twofold axes, together with $T_{-\mathbf n}=T_{\mathbf n}$, make $T$ equal within the shells $(200)$, $(220)$ and $(222)$, which have 6, 12 and 8 members, so
\begin{equation}
E(\mathbf k_Q)=T_0-6T_{200}+12T_{220}-8T_{222}+\cdots .
\label{main}
\end{equation}
The first three shells $(100)$, $(110)$ and $(111)$ have gone, and the nearest surviving image lies at $2L$.

\section{The band mean and the isolated level}

Equation \eqref{main} removes dispersion, but $T_0$ is the mean of the band and need not equal the level of one isolated defect. Non-orthogonal orbitals show the difference. Put one $s$ orbital on each defect, with on-site energy $h_0$, nearest-neighbour matrix element $h_1$ and overlap $s$. The Bloch sums give
\begin{equation}
E=\frac{h_0+2h_1C}{1+2sC},\qquad
E-h_0=\frac{2(h_1-sh_0)C}{1+2sC}.
\label{overlap}
\end{equation}
At $\mathbf k_Q$, $C=0$ and $E=h_0$ for any $s$ that keeps the denominator positive throughout the zone. For the mean, expand $1/(1+2sC)\simeq1-2sC$. Since $\langle C\rangle=0$ and $\langle C^2\rangle=3\times\frac12$,
\begin{equation}
T_0-h_0\simeq-4s(h_1-sh_0)\tfrac32=-6s(h_1-sh_0).
\label{meanoverlap}
\end{equation}
For $h_0=-1$ eV, $h_1=-0.02$ eV and $s=0.01$ the bracket is $-0.01$ eV, and the mean lies $0.60$ meV above $h_0$. In this model the quarter point returns the on-site energy more faithfully than a full average does. The on-site energy itself may still contain the potential of neighbouring cells, which no choice of $\mathbf k$ removes.

\section{A defect in a host band}

A model with an explicit host connects the sampled energy to the isolated level. Let $H_0$ be a one-band host on a cubic grid, with matrix element $-J$ ($J>0$) between adjacent sites and its lower band edge at zero energy, and let each defect lower the energy of one grid site by $U$. For a state with amplitude $\psi(\mathbf R)$ on the defect sites $\mathbf R=\mathbf nL$,
\begin{equation}
(H_0-E)|\psi\rangle=U\sum_{\mathbf R}\psi(\mathbf R)|\mathbf R\rangle .
\label{schr}
\end{equation}
For $E<0$ the inverse exists. Define $g(\mathbf R;E)=\langle\mathbf R|(H_0-E)^{-1}|0\rangle$, which is even in $\mathbf R$. Apply the inverse to \eqref{schr}, project on the site at the origin, and use $\psi(\mathbf R)=e^{i\mathbf k\cdot\mathbf R}\psi(0)$. Division by $U\psi(0)$ gives
\begin{equation}
\frac1U=\sum_{\mathbf n}\cos(\mathbf k\cdot\mathbf nL)\,g(\mathbf nL;E).
\label{secular}
\end{equation}
The isolated level $E_\infty=-\varepsilon_0$ obeys $1/U=g(0;E_\infty)$. The host Green function has cubic symmetry, so \eqref{star} applies to \eqref{secular}:
\begin{equation}
\frac1U=\sum_{\mathbf m}(-1)^{m_1+m_2+m_3}g(2\mathbf mL;E)
\quad\text{at }\mathbf k_Q .
\label{even}
\end{equation}
Within this model the nearest neighbours drop out of the full equation for $E$, and not merely from its first-order solution.

Equation \eqref{even} is also \eqref{secular} for a cell of edge $2L$ at its zone corner, where $\cos(\mathbf k\cdot2\mathbf mL)=(-1)^{m_1+m_2+m_3}$. For a one-site defect, quarter-point sampling of the small cell thus gives the level of a doubled cell whose wave function changes sign from cell to cell. The identity does not extend to a defect spread over several sites, where the odd images couple the symmetric state to $p$-like combinations of the sites and return at second order. With the parameters of the worked example, a defect on a central site and its six neighbours is shifted by $0.215$ meV at $\mathbf k_Q$ of the 2 nm cell and by $0.283$ meV at the corner of the 4 nm cell.

To find the small remainder, write $E=-\varepsilon$ and let $S$ be the sum in \eqref{secular} without $\mathbf n=0$. Then $g(0;\varepsilon)+S=g(0;\varepsilon_0)$. The on-site Green function falls as the depth grows, so to first order $\varepsilon-\varepsilon_0=S/|g'|$, with $g'=dg(0)/d\varepsilon$ at $\varepsilon_0$. Since $E-E_\infty=-(\varepsilon-\varepsilon_0)$, the signs in \eqref{even} give
\begin{equation}
E(\mathbf k_Q)-E_\infty\simeq
\frac{6g_{200}-12g_{220}+8g_{222}}{|g'|},
\label{first}
\end{equation}
where $g_{200}=g(2L,0,0;E_\infty)$ and so on. Below the host band each $g$ is positive. When the first term dominates, the sampled level lies slightly too high. At $\Gamma$ all images enter $S$ with a positive sign and the level lies too low.

\section{The continuum limit and the decay with cell size}

For a parabolic host band of mass $m$, put $E=-\hbar^2\kappa^2/2m$. A defect of zero range fixes the wave function near its centre to be proportional to $1/r-\kappa_0$, where $\kappa_0$ belongs to the isolated level. The periodic solution is
\begin{equation}
\psi(\mathbf r)=\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}
\frac{e^{-\kappa|\mathbf r-\mathbf R|}}{|\mathbf r-\mathbf R|}.
\end{equation}
Near the origin the central term is $1/r-\kappa$, and the others tend to a constant. Matching the constants gives
\begin{equation}
\kappa=\kappa_0+F(\kappa),\qquad
F=\sum_{\mathbf n\ne0}\cos(\mathbf k\cdot\mathbf nL)
\frac{e^{-\kappa|\mathbf n|L}}{|\mathbf n|L}.
\label{kappa}
\end{equation}
To first order $E-E_\infty=-(\hbar^2\kappa_0/m)F(\kappa_0)$. The nearest images in each case give
\begin{align}
E(\Gamma)-E_\infty&\simeq-\frac{\hbar^2\kappa_0}{m}\,\frac{6e^{-\kappa_0L}}{L},\label{gamma}\\
E(\mathbf k_Q)-E_\infty&\simeq+\frac{\hbar^2\kappa_0}{m}\,\frac{6e^{-2\kappa_0L}}{2L}.\label{quarter}
\end{align}
The exponent has doubled. The expansion needs $\kappa_0L$ well above one; for a shallow level it fails, and the top of the defect band can rise above the edge of the host band.

The mean of the band requires second order, because $\langle F\rangle=0$. Iterating \eqref{kappa} once gives $\kappa-\kappa_0\simeq F+FF'$, with $F'=dF/d\kappa$ at $\kappa_0$. Insert this in $E$ and keep terms up to $F^2$:
\begin{equation}
E-E_\infty\simeq-\frac{\hbar^2}{2m}\left(2\kappa_0F+2\kappa_0FF'+F^2\right).
\end{equation}
For nearest neighbours $F=2Ce^{-\kappa_0L}/L$ and $F'=-LF$, while $\langle F^2\rangle=6e^{-2\kappa_0L}/L^2$. Hence
\begin{equation}
T_0-E_\infty\simeq\frac{\hbar^2}{m}\left(\kappa_0L-\tfrac12\right)
\frac{6e^{-2\kappa_0L}}{L^2}.
\label{mean}
\end{equation}
Division by \eqref{quarter} gives $2(\kappa_0L-\frac12)/(\kappa_0L)$, which tends to 2 in large cells. For a defect of zero range the band mean is then about twice as far from the isolated level as the quarter point. The factor depends on the extent of the defect: in the 2 nm cell of the worked example it is 1.7 for one grid site and 3.8 for a central site with its six neighbours. In \eqref{main}, the term $-6T_{200}$ cancels part of the error of $T_0$.

\section{Worked example}

Take $m=0.2\,m_e$, a level $\varepsilon_0=1$ eV below the conduction edge, and $L=2$ nm. These numbers lie in the regime of an oxygen vacancy in In$_2$O$_3$, whose cubic cell has an edge of roughly 1.0 nm and 80 atoms; the main cell then has 640 atoms. The mass is a rough value and the depth is a round choice. Published calculations disagree on whether this vacancy is deep or shallow, and for a shallow level the estimates below do not apply.

The host grid has spacing $a=0.25$ nm and hopping energy $J=\hbar^2/(2ma^2)=3.048$ eV. Thus $\hbar^2/m=2Ja^2=0.381$ eV\,nm$^2$ and
\begin{equation}
\kappa_0=\sqrt{2\times1/0.381}=2.29\ \text{nm}^{-1},\qquad \kappa_0L=4.58 .
\end{equation}
Equation \eqref{gamma} gives $-0.381\times2.29\times3\times e^{-4.58}$ eV, or about $-27$ meV. Equation \eqref{quarter} gives $0.381\times2.29\times1.5\times e^{-9.16}$ eV, or about $0.14$ meV. Diagonalization of the grid supercell gives these shifts relative to the isolated level of the same model:
\begin{center}
\begin{tabular}{lr}
Sampling & Shift (meV)\\
$\Gamma$ & $-31.93$\\
$\mathbf b_1/4$ & $-19.53$\\
$\mathbf k_Q$ & $0.144$\\
Zone corner & $23.93$\\
Band mean & $0.249$
\end{tabular}
\end{center}
The quarter point reduces the $\Gamma$ error by a factor of about 220. Formula \eqref{first}, with the grid Green functions, also gives $0.144$ meV. The Fourier coefficients show how the remainder arises. With $T_{200}=0.01793$ meV and $T_{220}=0.00025$ meV, \eqref{main} gives
\begin{equation}
0.2490-6(0.01793)+12(0.00025)=0.144\ \text{meV}.
\end{equation}
The nearest-neighbour coefficient is $T_{100}=-4.588$ meV, so $12|T_{100}|=55.1$ meV, against a full width of $55.9$ meV. At $\mathbf b_1/4$ the surviving $4T_{100}=-18.4$ meV accounts for most of the shift. Estimate \eqref{mean} gives $0.24$ meV for the band mean, close to the grid value.

Solving \eqref{kappa} with many image shells gives $-31.29$ meV at $\Gamma$ and $0.133$ meV at $\mathbf k_Q$. Several grid effects separate the grid values from these. Along an axis the grid wave decays according to $2\cosh(\kappa a)-2=\varepsilon_0/J$, which gives $\kappa=2.26$ nm$^{-1}$ in place of 2.29 and enlarges the shifts. A one-site defect also has a finite range of order $a$, which raises $|g'|$ by about 5\% above its zero-range value and so reduces them. Together these two give factors of 1.009 at $\Gamma$ and 1.072 at $\mathbf k_Q$, against actual ratios of 1.021 and 1.086. A third contribution is the amplitude of the grid Green function along an axis, which exceeds its asymptotic form by 2.6\% at distance $L$ and 1.1\% at $2L$. Extrapolated to zero spacing, the grid shifts become $-31.27$ and $0.133$ meV.

The cell size can be varied with mass, depth and grid spacing held fixed:
\begin{center}
\begin{tabular}{rrr}
$L$ (nm) & $\Gamma$ (meV) & $\mathbf k_Q$ (meV)\\
1 & $-574$ & $23.9$\\
2 & $-31.9$ & $0.144$\\
3 & $-2.05$ & $0.0011$
\end{tabular}
\end{center}
These values depend on the grid spacing by several per cent or more: the zero-range equation \eqref{kappa} gives $-557$ and $22.7$ meV at 1 nm, and $-1.95$ and $0.0009$ meV at 3 nm. At $L=1$ nm the $\Gamma$ shift is more than half the depth, so a first-order estimate is not reliable there, even if keeping only the nearest images happens to give a similar number. The quarter-point shift of this cell, $23.93$ meV, equals the zone-corner shift of the 2 nm cell, as \eqref{even} requires. In this model the 80-atom cell at $\mathbf k_Q$ has an error somewhat smaller in size than that of the 640-atom cell at $\Gamma$, with the opposite sign.

\section{Lower symmetry and orbital degeneracy}

If the defect is elongated along $[110]$, the coefficients $T_{110}$ and $T_{1\bar10}$ differ. At $\mathbf k_Q$ these neighbours contribute
\begin{equation}
2T_{110}\cos\pi+2T_{1\bar10}\cos0=-2(T_{110}-T_{1\bar10}).
\label{low}
\end{equation}
Reversing $k_x$ exchanges the cosines and changes the sign. Denote the two points by the signs of their components. To leading order,
\begin{equation}
E(+++)-E(-++)\simeq-4(T_{110}-T_{1\bar10}).
\label{split}
\end{equation}
A pair of equal attractive sites separated by $(a,a,0)$, again bound by 1 eV in isolation, shows the effect. In the 2 nm cell the shifts are $0.483$ meV at $(+++)$ and $-0.118$ meV at $(-++)$. The other two points unrelated by conjugation repeat these values, because the pair has a mirror plane normal to $z$. The average over the four is $(0.483-0.118)/2=0.182$ meV. By \eqref{star}, this average removes every shell with an odd component even without cubic symmetry. The nearest-neighbour cancellation at each single point is unaffected; the $\Gamma$ shift of the pair is $-45.8$ meV.

A $p$-like triplet fails differently. Let the coupling along $\mathbf n$ be $V_\sigma$ for orbitals parallel to $\mathbf n$ and $V_\pi$ for perpendicular ones, so that
\begin{equation}
V_{ij}(\mathbf n)=V_\pi\delta_{ij}+(V_\sigma-V_\pi)\frac{n_in_j}{|\mathbf n|^2}.
\end{equation}
Nearest neighbours at $\pm\mathbf e_i$ have equal matrices and phases $\pm i$, and cancel. In the second shell each coordinate plane has two phases $-1$ and two phases $+1$, so the diagonal elements cancel. In the $xy$ element the product $n_xn_y$ changes sign together with the phase, which gives
\begin{equation}
\frac{V_\sigma-V_\pi}{2}\left[2(-1)-2(+1)\right]=-2(V_\sigma-V_\pi).
\end{equation}
The same value stands in all off-diagonal places. The eigenvalues are $-4(V_\sigma-V_\pi)$ once and $2(V_\sigma-V_\pi)$ twice, so the triplet is split by $6|V_\sigma-V_\pi|$. For a non-degenerate $s$-like state with cubic symmetry there is no such matrix, and the second shell cancels.

\section{Comparison with a real vacancy}

The oxygen site in In$_2$O$_3$ has low symmetry, so the condition behind \eqref{main} is not met there. The pair model gives a residue of a few tenths of a meV at $L=2$ nm, which grows to $1.7$ meV for twice the separation, to $2.0$ meV for the lighter mass introduced below, and to $3.5$ meV for both together. It is an illustration and not a calculation of that vacancy. Spreading the attraction over a central site and its six neighbours, at the same depth, changes the shifts to $-59.8$ meV at $\Gamma$ and $0.215$ meV at $\mathbf k_Q$.

The conduction mass is also too heavy for tunnelling deep in the gap. For two coupled bands separated by $E_g$, the decay obeys $\hbar^2\kappa^2/2m=\varepsilon_0(1-\varepsilon_0/E_g)$. With a rough gap of 2.9 eV this corresponds to a mass of $0.131\,m_e$. In In$_2$O$_3$ that gap is dipole-forbidden and the valence bands coupled to the conduction edge lie deeper, so this value overstates the correction; a gap of 3.7 eV gives $0.146\,m_e$. Using $0.131\,m_e$ in the one-band model corrects the decay length, though not the energy slope, and gives $-92$ meV at $\Gamma$ and $0.93$ meV at $\mathbf k_Q$. At the same $\kappa$, the two-band slope $d\varepsilon/d\kappa$ is larger by a factor $(1-\varepsilon_0/E_g)/(1-2\varepsilon_0/E_g)\simeq2.1$. This factor cannot simply be applied to the shifts, because they also depend on how the bound state is shared between the two bands. A grid with an $s$ orbital on each site, $p$ orbitals at $-E_g$ on the bonds, coupling $\sqrt{E_gJ}$ and the defect potential on one $s$ orbital has the same two-band dispersion, yet gives only $-17$ meV at $\Gamma$ and $0.15$ meV at $\mathbf k_Q$. Across these models the remainder ranges from about $0.1$ meV to a few meV, and the reduction relative to $\Gamma$ remains a factor of several tens or more.

Two effects outside the cancellation are larger. The lowest bare host state at $\mathbf k_Q$ lies
\begin{equation}
3J\left[2-2\cos\frac{\pi a}{2L}\right]=0.351\ \text{eV}
\end{equation}
above the true conduction edge. A level referred to that state would appear 1.35 eV deep instead of 1.00 eV, so the edge must come from a separate host calculation. In a charged cell with a uniform neutralizing background, the leading image energy has magnitude $\alpha q^2e^2/(8\pi\epsilon_0\epsilon_rL)$, with $q$ the charge number and $\alpha=2.837$. For a rough $\epsilon_r=9$ this is $0.11$ eV for $q=1$ and $0.45$ eV for $q=2$. It falls as $1/L$ and does not depend on $\mathbf k$. Lattice relaxation, the Coulomb tail of the defect potential and many-electron effects are absent from the model. The numerical output gives the remaining digits.

\section*{Computed results}
\begin{verbatim}
rough cubic cell edge: 1.0 nm
rough electron mass: 0.20 m_e
rough band gap: 2.9 eV
rough static permittivity: 9.0
model level depth: 1.00 eV
grid spacing: 0.25 nm
main supercell edge L: 2.00 nm
atoms in main cell: 640
defect density in main cell: 1.250e+20 cm^-3
grid hopping energy J: 3.0480 eV
defect strength U*J: 14.8656 eV
continuum kappa0: 2.2912 nm^-1
grid kappa along axis: 2.2609 nm^-1
hard-wall box level: -1.000000 eV
Shifts are supercell level minus isolated level
shift at Gamma: -31.9286 meV
shift at (1/4,0,0): -19.5299 meV
shift at kQ: 0.1443 meV
shift at zone corner: 23.9313 meV
shift of band mean: 0.2490 meV
first-order shift at kQ: 0.1443 meV
ratio |Gamma/kQ| shift: 221.2
band width: 55.8599 meV
T100: -4.58821 meV
T110: -0.36398 meV
T111: -0.05693 meV
T200: 0.01793 meV
T220: 0.00025 meV
continuum shift at Gamma: -31.2853 meV
continuum shift at kQ: 0.1329 meV
extrapolated grid, Gamma: -31.2720 meV
extrapolated grid, kQ: 0.1328 meV
finite-range correction, example grid: 5.31 %
L=1 nm, shift at Gamma: -574.3191 meV
L=1 nm, shift at kQ: 23.93132 meV
L=3 nm, shift at Gamma: -2.0485 meV
L=3 nm, shift at kQ: 0.00107 meV
overlap model: h0: -1.00 eV
overlap model: h1: -0.02 eV
overlap model: s: 0.01
overlap model: mean - h0: 0.6010 meV
p triplet splitting / (sigma-pi): 6.0000
[110] pair, Gamma shift: -45.7648 meV
[110] pair, (+++)/4 shift: 0.4826 meV
[110] pair, (-++)/4 shift: -0.1184 meV
7-site defect, Gamma shift: -59.7891 meV
7-site defect, kQ shift: 0.2146 meV
tunnelling mass in gap: 0.1310 m_e
lighter mass, Gamma shift: -91.9802 meV
lighter mass, kQ shift: 0.9300 meV
bare host state at kQ above edge: 0.3514 eV
cubic image constant: 2.8373
image energy, charge 1: 0.1135 eV
image energy, charge 2: 0.4540 eV
\end{verbatim}
